# Polymer thickness and etch stop in fluorocarbon plasma etching of oxide: test program

```python
"""
Result under test: a polymer film h on an etched oxide obeys
    dh/dt = D - R exp(-h/lam),  h >= 0.
For 0 < D < R the thickness h* = lam ln(R/D) is an unstable threshold:
thinner films clear, thicker films grow and the total later etch depth is finite.
D: deposition rate, R: removal capacity at zero thickness, lam: decay length,
E0: bare oxide etch rate, u = exp(h/lam). Lengths in nm, times in s.
"""
import numpy as np
from scipy.constants import N_A, e as charge
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.stats import norm

D, R, lam, E0 = 1.0, 6.0, 1.2, 5.0
thin, thick = 2.0, 2.3
TOP = 12.0


def ground(t, y):
    return y[0]


def ceiling(t, y):
    return y[0] - TOP


ground.terminal = True
ground.direction = -1
ceiling.terminal = True


def net_basic(h, dep=D):
    return dep - R * np.exp(-h / lam)


def run(start, net, duration, events=None, etch_length=lam):
    """Integrate film thickness and etched oxide depth together."""
    def rhs(t, y):
        h = max(y[0], -0.5)  # guards trial steps past the bare surface
        return [net(h), E0 * np.exp(-h / etch_length)]
    return solve_ivp(rhs, (0, duration), [start, 0.0], method="DOP853",
                     rtol=1e-10, atol=1e-12, events=events)


def fate(start, net):
    """+1: film grows to TOP; -1: film clears."""
    sol = run(start, net, 400.0, [ground, ceiling])
    assert sol.status == 1, "trajectory undecided"
    return -1 if len(sol.t_events[0]) else 1


def bisect_fate(low, high, fate_of):
    assert fate_of(low) == -1 and fate_of(high) == 1
    for _ in range(28):
        mid = 0.5 * (low + high)
        if fate_of(mid) == 1:
            high = mid
        else:
            low = mid
    return 0.5 * (low + high)


# Threshold and its instability
h_star = lam * np.log(R / D)
u_star = R / D
h_found = bisect_fate(0.5, 5.0, lambda h: fate(h, net_basic))
assert abs(h_found - h_star) < 1e-6
for sign in (-1, 1):
    shift = sign * 1e-5
    end = run(h_star + shift, net_basic, 3.0).y[0, -1]
    growth = np.log((end - h_star) / shift) / 3.0
    assert abs(growth - D / lam) < 1e-3
assert fate(0.0, lambda h: net_basic(h, 1.1 * R)) == 1

# Exact trajectory, clearing time and etched depths
u_thin, u_thick = np.exp(thin / lam), np.exp(thick / lam)
u_5 = u_star + (u_thick - u_star) * np.exp(D * 5.0 / lam)
h_5 = lam * np.log(u_5)
assert abs(run(thick, net_basic, 5.0).y[0, -1] - h_5) < 1e-6
clear_time = lam / D * np.log((u_star - 1) / (u_star - u_thin))
clear_depth = E0 * lam / R * np.log(
    u_thin * (u_star - 1) / (u_star - u_thin))
sol = run(thin, net_basic, 100.0, [ground])
assert abs(sol.t_events[0][0] - clear_time) < 1e-6
assert abs(sol.y_events[0][0][1] - clear_depth) < 1e-6
thin_depth_10 = clear_depth + E0 * (10.0 - clear_time)
stop_depth = E0 * lam / R * np.log(u_thick / (u_thick - u_star))
assert abs(run(thick, net_basic, 50.0).y[1, -1] - stop_depth) < 1e-6
one_percent_time = lam / D * np.log((100 - u_star) / (u_thick - u_star))
rate_then = E0 * np.exp(
    -run(thick, net_basic, one_percent_time).y[0, -1] / lam)
assert abs(rate_then / E0 - 0.01) < 1e-7

# Finite-depth bound when oxide etching has another decay length
other_length = 0.8
start_growth = net_basic(thick)
depth_bound = (E0 * other_length * np.exp(-thick / other_length)
               / start_growth)
other_depth = run(thick, net_basic, 50.0,
                  etch_length=other_length).y[1, -1]
assert 0 < other_depth < depth_bound

# A temporary burst from a bare surface, and recovery of a thick film
D_burst = 8.0
burst_time = lam / D_burst * np.log(
    (R / D - R / D_burst) / (1 - R / D_burst))


def burst_fate(duration):
    film = run(0.0, lambda h: net_basic(h, D_burst), duration).y[0, -1]
    return fate(film, net_basic)


assert abs(bisect_fate(0.1, 1.0, burst_fate) - burst_time) < 1e-6
stopped_film = 5.0
recovery_D = R * np.exp(-stopped_film / lam)
assert fate(stopped_film, lambda h: net_basic(h, 0.95 * recovery_D)) == -1
assert fate(stopped_film, lambda h: net_basic(h, 1.05 * recovery_D)) == 1

# Neglected thickness-independent sputtering of polymer
ion_flux = 100.0              # ions per nm^2 per s
sputter_yield = 0.1           # CF2 units per ion
polymer_density = 2.0         # g/cm^3
unit_volume = 50.01 / (polymer_density * N_A) * 1e21
floor = ion_flux * sputter_yield * unit_volume


def net_floor(h, s):
    return D - s - (R - s) * np.exp(-h / lam)


h_floor = lam * np.log((R - floor) / (D - floor))
found = bisect_fate(0.5, 6.0, lambda h: fate(h, lambda x: net_floor(x, floor)))
assert abs(found - h_floor) < 1e-6
assert fate(10.0, lambda h: net_floor(h, 1.1 * D)) == -1

# Neglected difference in attenuation profile, same 1/e depth
h_gauss = lam * np.sqrt(np.log(R / D))
found = bisect_fate(
    0.5, 5.0, lambda h: fate(h, lambda x: D - R * np.exp(-(x / lam) ** 2)))
assert abs(found - h_gauss) < 1e-6

# Neglected incomplete polymer coverage near the bare surface
cover_length = 0.3


def net_cover(h):
    return D - R * (1 - np.exp(-h / cover_length)) * np.exp(-h / lam)


film_low = brentq(net_cover, 0.0, 0.3)
h_cover = brentq(net_cover, 1.0, 4.0)
for start in (0.0, h_cover - 0.01):
    assert abs(run(start, net_cover, 40.0).y[0, -1] - film_low) < 1e-6
assert fate(h_cover + 0.01, net_cover) == 1

# Neglected discrete arrivals: exact birth-death probability of etch stop
# for a film that stays uniform across the hole bottom
hole_area = 20.0 ** 2
step = unit_volume / hole_area
noise_width = np.sqrt(step * lam)
heights = np.arange(int(4.5 / step) + 1) * step
down = R * np.exp(-heights / lam)
bands = np.zeros((3, len(heights)))
bands[1] = -1.0
bands[0, 1:] = D / (D + down[:-1])
bands[2, :-1] = down[1:] / (D + down[1:])
bands[1, 0] = bands[1, -1] = 1.0
bands[0, 1] = bands[2, -2] = 0.0
source = np.zeros(len(heights))
source[-1] = 1.0
stop_probability = solve_banded((1, 1), bands, source)
noise_results = []
for z in (-1, 0, 1):
    p = np.interp(h_star + z * noise_width, heights, stop_probability)
    assert abs(p - norm.cdf(z)) < 0.01
    noise_results.append(p)

# Drift of deposition and atom budget of the chosen rates
h_drift = bisect_fate(
    0.5, 5.0, lambda h: fate(h, lambda x: net_basic(x, 1.1 * D)))
assert abs(h_drift - h_star + lam * np.log(1.1)) < 1e-6
oxide_density = 2.2           # g/cm^3
oxide_units = oxide_density * N_A / 60.08 * 1e-21
oxygen_supply = 2 * E0 * oxide_units
carbon_removal = R / unit_volume


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


show("Deposition rate D", D, "nm/s")
show("Bare removal capacity R", R, "nm/s")
show("Decay length lambda", lam, "nm")
show("Bare oxide etch rate E0", E0, "nm/s")
show("Ratio u* = R/D", u_star, "(no unit)")
show("Threshold h*, formula", h_star, "nm", 4)
show("Threshold h*, trajectories", h_found, "nm", 4)
show("Instability rate D/lambda", D / lam, "1/s")
show("Thin starting film", thin, "nm")
show("u0 of thin film", u_thin, "(no unit)")
show("Thin film clearing time", clear_time, "s")
show("Oxide depth while clearing", clear_depth, "nm")
show("Thin film case, oxide depth in 10 s", thin_depth_10, "nm", 2)
show("Thick starting film", thick, "nm")
show("u0 of thick film", u_thick, "(no unit)")
show("Thick film initial growth rate", start_growth, "nm/s", 4)
show("Thick film thickness after 5 s", h_5, "nm")
show("Time to 1% of bare etch rate", one_percent_time, "s")
show("Thick film case, total oxide depth", stop_depth, "nm")
show("Other oxide decay length", other_length, "nm")
show("Total depth with other length", other_depth, "nm")
show("Upper bound on that depth", depth_bound, "nm")
show("Burst deposition rate", D_burst, "nm/s")
show("Critical burst duration", burst_time, "s")
show("Stopped film thickness", stopped_film, "nm")
show("Deposition limit for its recovery", recovery_D, "nm/s", 4)
show("Ion flux", ion_flux, "ions/(nm^2 s)", 1)
show("Ion current density", ion_flux * 1e14 * charge * 1e3, "mA/cm^2", 2)
show("Polymer sputter yield", sputter_yield, "CF2 units/ion", 2)
show("Polymer density", polymer_density, "g/cm^3", 1)
show("Volume per CF2 unit", unit_volume, "nm^3", 4)
show("Thickness-independent removal", floor, "nm/s")
show("Threshold with this removal", h_floor, "nm")
show("Threshold with Gaussian attenuation", h_gauss, "nm")
show("Coverage length", cover_length, "nm")
show("Stable thin film with coverage", film_low, "nm", 4)
show("Threshold shift from coverage", h_cover - h_star, "nm", 5)
show("Etch rate on stable thin film", E0 * np.exp(-film_low / lam), "nm/s")
show("Hole bottom area", hole_area, "nm^2", 1)
show("Noise width of threshold", noise_width, "nm", 4)
show("Stop probability one width below h*", noise_results[0], "(no unit)")
show("Stop probability at h*", noise_results[1], "(no unit)")
show("Stop probability one width above h*", noise_results[2], "(no unit)")
show("Threshold at 10% higher deposition", h_drift, "nm")
show("Oxide density", oxide_density, "g/cm^3", 1)
show("Oxygen release at bare oxide", oxygen_supply, "atoms/(nm^2 s)", 1)
show("Carbon removal capacity", carbon_removal, "atoms/(nm^2 s)", 1)
print("PASS")
```

It prints:

```
Deposition rate D: 1.000 nm/s
Bare removal capacity R: 6.000 nm/s
Decay length lambda: 1.200 nm
Bare oxide etch rate E0: 5.000 nm/s
Ratio u* = R/D: 6.000 (no unit)
Threshold h*, formula: 2.1501 nm
Threshold h*, trajectories: 2.1501 nm
Instability rate D/lambda: 0.833 1/s
Thin starting film: 2.000 nm
u0 of thin film: 5.294 (no unit)
Thin film clearing time: 2.350 s
Oxide depth while clearing: 3.625 nm
Thin film case, oxide depth in 10 s: 41.88 nm
Thick starting film: 2.300 nm
u0 of thick film: 6.798 (no unit)
Thick film initial growth rate: 0.1174 nm/s
Thick film thickness after 5 s: 4.862 nm
Time to 1% of bare etch rate: 5.722 s
Thick film case, total oxide depth: 2.142 nm
Other oxide decay length: 0.800 nm
Total depth with other length: 0.648 nm
Upper bound on that depth: 1.922 nm
Burst deposition rate: 8.000 nm/s
Critical burst duration: 0.457 s
Stopped film thickness: 5.000 nm
Deposition limit for its recovery: 0.0930 nm/s
Ion flux: 100.0 ions/(nm^2 s)
Ion current density: 1.60 mA/cm^2
Polymer sputter yield: 0.10 CF2 units/ion
Polymer density: 2.0 g/cm^3
Volume per CF2 unit: 0.0415 nm^3
Thickness-independent removal: 0.415 nm/s
Threshold with this removal: 2.708 nm
Threshold with Gaussian attenuation: 1.606 nm
Coverage length: 0.300 nm
Stable thin film with coverage: 0.0577 nm
Threshold shift from coverage: -0.00093 nm
Etch rate on stable thin film: 4.765 nm/s
Hole bottom area: 400.0 nm^2
Noise width of threshold: 0.0112 nm
Stop probability one width below h*: 0.159 (no unit)
Stop probability at h*: 0.500 (no unit)
Stop probability one width above h*: 0.841 (no unit)
Threshold at 10% higher deposition: 2.036 nm
Oxide density: 2.2 g/cm^3
Oxygen release at bare oxide: 220.5 atoms/(nm^2 s)
Carbon removal capacity: 144.5 atoms/(nm^2 s)
PASS
```
